# Can I read the temperature drop across one adhesive layer from a homogenised model of a memory stack?

I model a stacked memory as 8 identical cells, each a silicon die 40 µm thick followed by an adhesive layer 10 µm thick. A logic die underneath sends a steady flux of 10 W/cm² through the stack, normal to the layers. For silicon I take $k_1$ = 130 W/(m K) (compiled value, Ioffe Institute), and for the adhesive an assumed $k_2$ = 0.5 W/(m K).

I want to replace the stack by one uniform slab with an effective conductivity. How far off will the temperatures be? And if that error vanishes as the layers get thinner, can I multiply the slab's gradient by a layer thickness to get the drop across that layer?

---

## Answer

The temperature error is first order in the period of the stack. The gradient error is independent of the period, so your multiplication gives the wrong drop however thin the layers are.

### Premises and notation

Let $x$ run along the heat flow, from the hot face at $x=0$ to $x=L=Np$. Here $N$ is the number of cells and $p$ the period. Each cell starts with a die of thickness $fp$ and ends with adhesive of thickness $(1-f)p$, where $0<f<1$. The cell edges are the points $x=np$ with integer $n$. Your stack has $p$ = 50 µm and $f$ = 0.80.

Take conduction to be steady and one-dimensional, with no heat released inside the stack, a constant conductivity in each material and no thermal resistance at the interfaces. The temperature is then continuous, and the flux $q>0$ is the same at every $x$. Fourier's law, $q=-k(x)\,dT/dx$, integrates to

$$T(x)=T_0-q\int_0^x\frac{dx'}{k(x')}. \tag{1}$$

The homogenised temperature $T_h$ belongs to a uniform slab with the same $q$ and the same $T_0$. The limit $p\to0$ is taken at fixed $f$, $q$ and $L$.

### A wrong attempt

**The following argument is wrong, and so is its result.**

**Step 1.** The resistances of the two layers add, so

$$\frac1{k_{\rm eff}}=\frac f{k_1}+\frac{1-f}{k_2},\qquad T_h(x)=T_0-\frac{qx}{k_{\rm eff}}. \tag{2}$$

This gives $k_{\rm eff}$ = 2.46 W/(m K).

**Step 2.** By (1) and (2), both $T$ and $T_h$ fall by $qp/k_{\rm eff}$ across each cell, so they agree at every cell edge. Both decrease monotonically in between, hence $|T-T_h|\le qp/k_{\rm eff}$, and $T\to T_h$ uniformly as $p\to0$.

**Step 3.** Since the temperatures converge, so do their gradients. For thin layers we may therefore put $dT/dx=-q/k_{\rm eff}$ inside each layer.

**Step 4.** Multiplying by the thicknesses gives the drops across one die and one adhesive layer:

$$\Delta T_1^{\rm wrong}=\frac{qfp}{k_{\rm eff}},\qquad \Delta T_2^{\rm wrong}=\frac{q(1-f)p}{k_{\rm eff}}.$$

The wrong answer is 1.62 K across a die and 0.406 K across an adhesive layer.

### The symptom

The two drops add up to the correct cell drop $qp/k_{\rm eff}$, so a check of the total passes. To expose the error, put the gradient of Step 3 back into Fourier's law in each material:

$$q_1^{\rm wrong}=\frac{k_1}{k_{\rm eff}}\,q,\qquad q_2^{\rm wrong}=\frac{k_2}{k_{\rm eff}}\,q.$$

The die would carry 528 W/cm² and the adhesive 2.03 W/cm², although 10 W/cm² passes through both. Heat would have to vanish at each interface from die to adhesive and reappear at the next interface, which violates energy conservation. Neither expression contains $p$, so thinner layers leave the mismatch unchanged.

### The faulty line

Steps 1 and 2 are correct. **Step 3 is the faulty line**, and Step 4 inherits its error.

A bound on the size of a function does not bound its slope. If the error has the form $p\,\chi(x/p)$, with $\chi$ bounded and periodic, its amplitude shrinks in proportion to $p$, but

$$\frac{d}{dx}\Big[p\,\chi(x/p)\Big]=\chi'(x/p).$$

The height of each ripple and its width shrink together, and the slope keeps its size. The homogenisation error has just this form, as the next section shows.

### The mended derivation

Define the error $e=T-T_h$ and the contrast in thermal resistivity

$$D=\frac1{k_2}-\frac1{k_1},$$

which is positive for your stack. Equation (2) gives

$$\frac1{k_{\rm eff}}-\frac1{k_1}=(1-f)D,\qquad \frac1{k_2}-\frac1{k_{\rm eff}}=fD.$$

Differentiating (1) and (2) inside a layer and subtracting, we find

$$\frac{de}{dx}=q\left(\frac1{k_{\rm eff}}-\frac1{k(x)}\right)=\begin{cases}+q(1-f)D&\text{in a die,}\\ -qfD&\text{in the adhesive.}\end{cases} \tag{3}$$

Let $s=x/p-n$ be the fractional position in the cell that starts at $x=np$. Integrating (3) from that edge, where $e=0$, gives

$$e=qpD\,\chi(s),\qquad \chi(s)=\begin{cases}(1-f)\,s&0\le s\le f,\\ f\,(1-s)&f\le s\le1.\end{cases} \tag{4}$$

The function $\chi$ is a triangle. It vanishes at both cell edges and peaks at the inner interface $s=f$, with height $f(1-f)$. For either sign of $D$, therefore,

$$\boxed{\,|T-T_h|\le e_{\max}=q\,p\,f(1-f)\left|\frac1{k_1}-\frac1{k_2}\right|\,} \tag{5}$$

with equality at the inner interface of each cell. The temperature error is first order in $p$.

By (3), the gradient error has a magnitude of at least $q|D|\min(f,1-f)$ inside every layer, whatever the period. For $k_1\ne k_2$ the local gradient thus fails to converge to the homogenised one.

The gradient averaged over a fixed length $\ell$ does converge. All values of $e$ lie in an interval of width $e_{\max}$, so

$$\left|\frac{T(x+\ell)-T(x)}{\ell}+\frac q{k_{\rm eff}}\right|=\frac{|e(x+\ell)-e(x)|}{\ell}\le\frac{e_{\max}}{\ell}.$$

This bound goes to zero with $p$ at fixed $\ell$. Step 4 takes $\ell$ to be one layer thickness, which shrinks along with $p$, and then the bound stays constant.

To recover local values from the slab, use the flux, which both descriptions share. From $k(x)\,dT/dx=k_{\rm eff}\,dT_h/dx$ it follows that

$$\frac{dT}{dx}=\frac{k_{\rm eff}}{k(x)}\,\frac{dT_h}{dx},\qquad \Delta T_1=\frac{qfp}{k_1},\qquad \Delta T_2=\frac{q(1-f)p}{k_2}. \tag{6}$$

Equation (6) replaces Steps 3 and 4.

### Size of the error in your stack

These numbers belong to the model with the assumed adhesive conductivity.

| Quantity | Wrong attempt | Mended |
|---|---|---|
| Gradient magnitude in a die (K/mm) | 40.6 | 0.769 |
| Gradient magnitude in the adhesive (K/mm) | 40.6 | 200 |
| Drop across one die (K) | 1.62 | 0.0308 |
| Drop across one adhesive layer (K) | 0.406 | 2 |
| Drop across one cell (K) | 2.03 | 2.03 |

The attempt overestimates the drop across a die by the factor $k_1/k_{\rm eff}$ = 52.8. It underestimates the drop across the adhesive by the factor $k_{\rm eff}/k_2$ = 4.92. It assigns 20% of the cell drop to the adhesive, which in fact takes 98.5%.

The largest temperature error, from (5), is 1.59 K, or 9.81% of the 16.2 K across the whole stack. For $D>0$, comparing (6) with Step 4 gives

$$\Delta T_2-\Delta T_2^{\rm wrong}=\Delta T_1^{\rm wrong}-\Delta T_1=e_{\max}.$$

The error in a layer's drop is first order in $p$, but so is the drop itself, and their ratio stays fixed. Dividing the same total thickness into more cells shows the two behaviours side by side:

| Cells | Period (µm) | Largest temperature error (K) | Magnitude of gradient error in the adhesive (K/mm) |
|---|---|---|---|
| 8 | 50 | 1.59 | 159 |
| 16 | 25 | 0.797 | 159 |
| 32 | 12.5 | 0.398 | 159 |

Since $D>0$, equation (4) gives $e\ge0$, so the slab runs cooler than the layered stack inside each cell. The hottest face of each die lies on a cell edge, where $e=0$. The slab therefore gives the peak temperature of every die correctly, and it puts the opposite face of each die too low by 1.59 K.